# Transverse acoustic flattening in a bond-charge chain, applied to InSb

**Conventions.** Ions of mass $M$ sit at $x_n = nd$ and have transverse displacements $u_n$. A massless bond charge with displacement $v_n$ sits midway between ions $n$ and $n+1$. Each bond charge is tied to its two neighbouring ions by springs $f>0$ and to its two neighbouring bond charges by springs $f'>0$. The harmonic potential energy is

$$\Phi=\sum_n\left\{\frac f2\left[(u_n-v_n)^2+(u_{n+1}-v_n)^2\right]+\frac{f'}2\,(v_n-v_{n-1})^2\right\}.$$

The phase per ion spacing is $\theta=qd$ with $0\le\theta\le\pi$, and $s=\sin(\theta/2)$. The chain is infinite, and the motion is classical and harmonic.

## Problem 1. The dispersion relation

Eliminate the bond charges and find $\omega(q)$.

**Solution.** A massless particle feels no net force, so $\partial\Phi/\partial v_n=0$:

$$f(2v_n-u_n-u_{n+1})+f'(2v_n-v_{n+1}-v_{n-1})=0 .$$

The ions obey

$$M\ddot u_n=-f(2u_n-v_n-v_{n-1}).$$

Insert $u_n=Ue^{i(n\theta-\omega t)}$ and $v_n=Ve^{i[(n+1/2)\theta-\omega t]}$. Since $2-2\cos\theta=4s^2$, the first equation gives

$$(2f+4f's^2)V=2f\cos(\theta/2)\,U
\quad\Rightarrow\quad
\frac VU=\frac{f\cos(\theta/2)}{f+2f's^2}.$$

The second equation reads $M\omega^2U=2fU-2f\cos(\theta/2)V$. With $\cos^2(\theta/2)=1-s^2$,

$$M\omega^2=2f\,\frac{f+2f's^2-f(1-s^2)}{f+2f's^2},$$

and therefore

$$\boxed{M\omega^2=\frac{2f(f+2f')s^2}{f+2f's^2}}$$

## Problem 2. Slope, boundary value and flattening

(a) Find the sound velocity and the zone-boundary frequency $\omega_Z$, and explain which springs enter each.
(b) Compare the branch with that of a chain having springs between nearest ions alone and the same sound velocity.
(c) Find the shape of the branch near the boundary.

**Solution.** (a) For small $\theta$, $s^2\to\theta^2/4$ and the denominator tends to $f$. Hence

$$M\omega^2\to\frac{f+2f'}2\,(qd)^2,\qquad v_s=d\sqrt{\frac{f+2f'}{2M}} .$$

At $\theta=\pi$, $s=1$ and the factor $f+2f'$ cancels:

$$M\omega_Z^2=2f .$$

The amplitude ratio explains the difference. At the boundary $V=0$: the bond charges are at rest, the springs $f'$ are unstrained, and each ion vibrates against two springs $f$. In a uniform shear with $u_{n+1}-u_n=\delta$, each bond charge stays midway between its ions. The energy per cell is then

$$2\cdot\frac f2\left(\frac\delta2\right)^2+\frac{f'}2\delta^2=\frac12\cdot\frac{f+2f'}2\,\delta^2,$$

so both kinds of spring contribute to the slope.

(b) The comparison chain has one spring $(f+2f')/2$ between neighbouring ions, so that $M\omega_c^2=2(f+2f')s^2$. Dividing,

$$\frac{\omega^2}{\omega_c^2}=\frac{f}{f+2f's^2}.$$

This ratio is 1 at $q=0$ and falls steadily as $s$ grows. The branch therefore bends below that of the comparison chain, and at the boundary

$$\frac{\omega_Z}{\omega_{c,Z}}=\sqrt{\frac f{f+2f'}} .$$

(c) Put $r=(f+2f')/f$, so that $\omega^2/\omega_Z^2=rs^2/[1+(r-1)s^2]$. Let $k=\pi/d-q$, so that $s^2=1-\sin^2(kd/2)$. To second order in $k$,

$$\frac{\omega}{\omega_Z}=1-\frac{(kd)^2}{8r}.$$

The comparison chain has $r=1$ in this formula. Relative to its own boundary frequency, the bond-charge branch has a curvature smaller by the factor $1/r$.

## Problem 3. Effective constants between the ions

Displace ion 0 by $U$ and hold all other ions at rest. The bond charges relax. Find the force $K_nU$ on ion $n\ge1$, which defines the effective spring $K_n$ between ions $n$ spacings apart.

**Solution.** For $n\ge1$ neither ion next to bond charge $n$ is displaced, so

$$(2f+2f')v_n=f'(v_{n+1}+v_{n-1}).$$

The solution that decays away from ion 0 is $v_n=Be^{-\kappa n}$ for $n\ge0$, with

$$\boxed{\cosh\kappa=1+\frac f{f'}}$$

Write $x=e^{-\kappa}$. Then $2f+2f'=f'(x+1/x)$ and $f/f'=(1-x)^2/(2x)$.

The amplitude $B$ follows from bond charge 0, which touches the displaced ion. By mirror symmetry $v_{-1}=v_0=B$, so

$$(2f+2f')B-f'(Bx+B)=fU .$$

The left side equals $f'B(1-x)/x$. Hence

$$B=\frac{f}{f'}\,\frac{x}{1-x}\,U=\frac{1-x}2\,U .$$

Ion $n\ge1$ is held at rest and is pulled by bond charges $n$ and $n-1$:

$$K_nU=f(v_n+v_{n-1})=fB(1+x)x^{n-1}=\frac f2(1-x^2)x^{n-1}U .$$

Since $\sinh\kappa=(1-x^2)/(2x)$,

$$\boxed{K_n=f\sinh\kappa\;e^{-\kappa n}}$$

All $K_n$ are positive, and each is smaller than the one before by the factor $e^{-\kappa}$. A larger ratio $f'/f$ gives a smaller $\kappa$ and a longer range. For $f'\to0$, $x\to0$ and $K_1\to f/2$, which is the constant of two springs $f$ in series.

## Problem 4. From the effective constants back to the branch

(a) Show that the $K_n$ reproduce the dispersion relation.
(b) Find the share of $K_1$ in the squared sound velocity and in $\omega_Z^2$.

**Solution.** (a) With the bond charges eliminated, the ions obey $M\ddot u_0=\sum_{n\ge1}K_n(u_n+u_{-n}-2u_0)$, so

$$M\omega^2=2\sum_{n\ge1}K_n(1-\cos n\theta).$$

The real part of the geometric series in $xe^{i\theta}$ is

$$\sum_{n\ge1}x^n\cos n\theta=\frac{x\cos\theta-x^2}{1-2x\cos\theta+x^2}.$$

Subtract this from $\sum_{n\ge1} x^n=x/(1-x)$ and use $1-2x\cos\theta+x^2=2x(\cosh\kappa-\cos\theta)$:

$$\sum_{n\ge1}x^n(1-\cos n\theta)=\frac{1+x}{2(1-x)}\,\frac{1-\cos\theta}{\cosh\kappa-\cos\theta}.$$

Now $(1+x)/(1-x)=\coth(\kappa/2)$ and $\sinh\kappa\coth(\kappa/2)=\cosh\kappa+1$. Multiplication by $2f\sinh\kappa$ gives

$$M\omega^2=f(\cosh\kappa+1)\frac{1-\cos\theta}{\cosh\kappa-\cos\theta}.$$

Insert $\cosh\kappa=1+f/f'$ and $1-\cos\theta=2s^2$, and multiply numerator and denominator by $f'$. The result is the relation of Problem 1.

(b) Expanding the sum at small $\theta$ and evaluating it at $\theta=\pi$ gives two sum rules:

$$\sum_{n\ge1}n^2K_n=\frac{f+2f'}2,\qquad 4\sum_{n\ \mathrm{odd}}K_n=2f .$$

Distant ions enter the slope with weight $n^2$. At the boundary, ions an even number of spacings apart move in phase and drop out. From $\cosh\kappa=1+f/f'$,

$$\frac{f+2f'}f=\coth^2\frac\kappa2=\left(\frac{1+x}{1-x}\right)^2 .$$

With $K_1=f(1-x^2)/2$, the shares of $K_1$ are

$$\text{in }v_s^2:\ \frac{2K_1}{f+2f'}=\frac{(1-x)^3}{1+x},\qquad
\text{in }\omega_Z^2:\ \frac{2K_1}{f}=1-x^2 .$$

The same relation turns the flattening ratio of Problem 2 into $\omega_Z/\omega_{c,Z}=\tanh(\kappa/2)$.

## Problem 5. Mapping a zinc blende crystal onto the chain

Consider a TA wave travelling along $[110]$ and polarised along $[1\bar10]$ in a zinc blende crystal with cubic lattice constant $a$. Express $f+2f'$ through the elastic constants.

**Solution.** The mirror plane normal to $[1\bar10]$ contains the propagation direction. Displacements along $[1\bar10]$ are odd under this mirror and do not mix with the other two components, so one scalar displacement describes the polarisation.

The $(110)$ planes have spacing $d=a/(2\sqrt2)$. Their surface cell has area $a^2/\sqrt2$ and holds one cation and one anion. The model makes two premises: both ions of a plane move together, so $M$ is the mass of the pair, and one massless bond-charge layer lies midway between neighbouring planes. The springs $f$ and $f'$ are counted per surface cell.

For this direction the Christoffel matrix, which has the eigenvalues $\rho v_s^2$, is

$$\Gamma=\frac12\begin{pmatrix}C_{11}+C_{44}&C_{12}+C_{44}&0\\C_{12}+C_{44}&C_{11}+C_{44}&0\\0&0&2C_{44}\end{pmatrix}.$$

Acting on $(1,-1,0)$ it gives

$$\rho v_s^2=\frac{C_{11}-C_{12}}2,\qquad \rho=\frac{4M}{a^3}.$$

Problem 2 gives $f+2f'=2Mv_s^2/d^2$. With $d^2=a^2/8$,

$$\boxed{f+2f'=2a\,(C_{11}-C_{12})}$$

The mass has cancelled. The second condition comes from the boundary. If $\tilde\nu_Z=\omega_Z/(2\pi c)$ is the wavenumber of the boundary mode, then

$$f=\frac{M\omega_Z^2}2=2\pi^2c^2\tilde\nu_Z^2M .$$

The chain boundary $q=\pi/d$ is the crystal wavevector $(2\pi/a)(1,1,0)$. It differs from $(2\pi/a)(0,0,1)$ by the reciprocal lattice vector $(2\pi/a)(1,1,\bar1)$, so it is an X point.

## Problem 6. Force constants for the InSb TA branch

Use the compiled elastic constants of InSb at 300 K (Ioffe Institute), $C_{11}=$ 66.7 GPa and $C_{12}=$ 36.5 GPa. The ion masses are 114.818 amu for In and 121.760 amu for Sb. Two further parameters of the model are assumed: a lattice constant $a=$ 0.65 nm and a boundary wavenumber $\tilde\nu_Z=$ 40 cm⁻¹. Find $f$, $f'$, $\kappa$ and the first four $K_n$.

**Solution.** The pair mass is $M=$ 236.6 amu and the plane spacing is $d=$ 0.230 nm. The model density is 5720 kg/m³, which gives a sound velocity of 1620 m/s.

The slope condition gives

$f+2f'=2a(C_{11}-C_{12})=$ 39.3 N/m,

and the boundary condition gives

$f=$ 11.2 N/m.

Their difference is positive, as the model requires, and half of it is

$f'=$ 14.1 N/m.

Then $\cosh\kappa=1+f/f'=$ 1.79, so $\kappa=$ 1.19 and $e^{-\kappa}=$ 0.305. The decay length of the effective constants is $d/\kappa=$ 0.193 nm.

The table lists $K_n=f\sinh\kappa\,e^{-\kappa n}$ and the share $n^2K_n/\sum_m m^2K_m$ of each term in the squared sound velocity.

| $n$ | $K_n$ (N/m) | share in $v_s^2$ (%) |
|---|---|---|
| 1 | 5.06 | 25.8 |
| 2 | 1.54 | 31.4 |
| 3 | 0.470 | 21.5 |
| 4 | 0.143 | 11.7 |

The nearest-plane constant $K_1$ supplies 90.7 % of $\omega_Z^2$ but 25.8 % of $v_s^2$. In this model more than half of the squared sound velocity comes from planes beyond the nearest ones, while more than half of the squared boundary frequency comes from the nearest planes.

## Problem 7. The flattened branch

With the constants of Problem 6, tabulate the branch and the comparison chain of equal sound velocity. Find where each reaches nine tenths of its own boundary frequency.

**Solution.** With $r=(f+2f')/f=$ 3.52, the two branches in wavenumbers are

$$\tilde\nu=\tilde\nu_Z\,s\sqrt{\frac r{1+(r-1)s^2}},\qquad \tilde\nu_c=\tilde\nu_Z\sqrt r\,s .$$

| $qd/\pi$ | $\tilde\nu$ (cm⁻¹) | $\tilde\nu_c$ (cm⁻¹) |
|---|---|---|
| 1/4 | 24.5 | 28.7 |
| 1/2 | 35.3 | 53.1 |
| 3/4 | 39.1 | 69.3 |
| 1 | 40.0 | 75.1 |

The boundary ratio is $\tanh(\kappa/2)=$ 0.533.

Setting $\omega/\omega_Z=p$ in the dispersion relation and solving for $s^2$ gives

$$s^2=\frac{p^2}{r-(r-1)p^2}.$$

For $p=9/10$ the bond-charge branch reaches the required level at $qd/\pi=$ 0.530. The comparison chain has $s=p$ and reaches its level at $qd/\pi=$ 0.713, farther out in the zone.

The model of the InSb branch thus combines a slope fixed by $f+2f'=$ 39.3 N/m with a boundary value fixed by $2f=$ 22.3 N/m. The first exceeds the second, and the additional stiffness at long wavelength is carried by effective springs that decay as $e^{-\kappa n}$.